# Scattering-matrix composition for tunnelling through thick oxide multilayers

## One barrier, one channel

Take a single barrier of thickness $d$ between identical electrodes. The wave vector in the electrodes is $k$ and the decay constant in the barrier is $\kappa$; the masses are $m_e$ and $m_b$. At each interface $\psi$ and $\partial_z\psi/m$ are continuous. Write forward and backward amplitudes as a column, and let $\beta=(k/m_e)/(\kappa/m_b)$. Matching at the entrance, growth and decay across the barrier, and matching at the exit give the transfer matrix

$$M=\tfrac14\begin{pmatrix}1+\frac{i}{\beta}&1-\frac{i}{\beta}\\1-\frac{i}{\beta}&1+\frac{i}{\beta}\end{pmatrix}\begin{pmatrix}e^{-\kappa d}&0\\0&e^{\kappa d}\end{pmatrix}\begin{pmatrix}1-i\beta&1+i\beta\\1+i\beta&1-i\beta\end{pmatrix}.$$

Since $(1+i/\beta)(1-i\beta)=2+i(1/\beta-\beta)$ and $(1+i/\beta)(1+i\beta)=i(\beta+1/\beta)$, multiplying out gives

$$M_{22}=M_{11}^*=\cosh\kappa d+\tfrac i2\left(\tfrac1\beta-\beta\right)\sinh\kappa d,\qquad M_{21}=-M_{12}=\tfrac i2\left(\beta+\tfrac1\beta\right)\sinh\kappa d .$$

The determinant is $\cosh^2\kappa d+\frac14[(1/\beta-\beta)^2-(1/\beta+\beta)^2]\sinh^2\kappa d=\cosh^2\kappa d-\sinh^2\kappa d=1$.

With no wave arriving from the right, $M_{21}a+M_{22}b=0$. The transmitted amplitude per unit incident amplitude is therefore

$$t=M_{11}-\frac{M_{12}M_{21}}{M_{22}}=\frac{1}{M_{22}} .$$

The two forms are equal in algebra but not in floating-point arithmetic. The second is one large number inverted, and its relative error stays of the order of the rounding unit $\varepsilon$, growing only in proportion to $\kappa d$, which is the sensitivity of the exponential to its own argument. The first subtracts two numbers of size $1/|t|$ to leave a result of size $|t|$. Its absolute error is about $\varepsilon/|t|$, so its relative error is about $\varepsilon/|t|^2=\varepsilon/T$.

A growing exponential is thus not harmful in itself. For one channel, away from resonance, a transfer matrix read through $1/M_{22}$ is accurate until it overflows. Accuracy is lost in the difference, and, as shown below, also in the inverse once several channels are coupled. Composing scattering matrices avoids both losses.

## Model with coupled channels

Consider coherent, elastic tunnelling at normal incidence and zero bias. Layer $j$ has one parabolic mass $m_j$, in units of the free mass, and the potential $V_j+U_j\cos Gx$ with $G=2\pi/L$. Energies are measured from the electrode band edge, and $c=\hbar^2/2m_0$.

The potential is even in $x$ and so is the incident wave. The even functions $1$ and $\sqrt2\cos nGx$, $n=1,\dots,N$, therefore suffice; they are orthonormal under the average over a period. The average of $\sqrt2\cos^2Gx$ is $1/\sqrt2$, which couples channels 0 and 1. For $n\ge1$, $\cos Gx\cos nGx=\frac12[\cos(n+1)Gx+\cos(n-1)Gx]$ gives the coupling $2\cdot\frac12\cdot\frac12=\frac12$ between $n$ and $n+1$. Call this matrix $K$. The vector of channel amplitudes obeys

$$\partial_z^2\psi=Q\psi,\qquad Q=\frac{m}{c}\left[(V-E)\mathbf 1+UK\right]+\mathrm{diag}(n^2G^2).$$

$Q$ is real and symmetric, so $Q=X\lambda^2X^T$ with $X$ orthogonal. In the layer,

$$\psi=X\left(e^{-\lambda z}a+e^{\lambda z}b\right),\qquad \frac{\partial_z\psi}{m}=X\Gamma\left(e^{\lambda z}b-e^{-\lambda z}a\right),\qquad \Gamma=\lambda/m .$$

For an evanescent mode take $\lambda>0$. For a propagating one take $\lambda=-ik$, so that $a$ multiplies $e^{ikz}$, which carries flux to the right for the time factor $e^{-iEt/\hbar}$. In both cases $a$ belongs to the wave sent rightwards and $b$ to the wave sent leftwards.

## The scheme

A scattering matrix expresses outgoing amplitudes through incoming ones. A bar marks incidence from the right:

$$b_l=r\,a_l+\bar t\,b_r,\qquad a_r=t\,a_l+\bar r\,b_r .$$

**Interface.** Continuity reads $X_l(a_l+b_l)=X_r(a_r+b_r)$ and $X_l\Gamma_l(b_l-a_l)=X_r\Gamma_r(b_r-a_r)$. With the outgoing amplitudes collected on the left,

$$\begin{pmatrix}X_l&-X_r\\X_l\Gamma_l&X_r\Gamma_r\end{pmatrix}\begin{pmatrix}b_l\\a_r\end{pmatrix}=\begin{pmatrix}-X_l&X_r\\X_l\Gamma_l&X_r\Gamma_r\end{pmatrix}\begin{pmatrix}a_l\\b_r\end{pmatrix}.$$

One linear solve gives all four blocks. No thickness enters.

**Composition.** Join part $A$ to part $B$ on its right. Let $u$ and $v$ be the rightward and leftward amplitudes between them:

$$u=t_Aa+\bar r_Av,\qquad v=r_Bu+\bar t_Bb' ,$$

where $a$ enters from the left and $b'$ from the right. Inserting the second into the first gives $(1-\bar r_Ar_B)u=t_Aa+\bar r_A\bar t_Bb'$. With $D=(1-\bar r_Ar_B)^{-1}$,

$$u=D(t_Aa+\bar r_A\bar t_Bb'),\qquad v=r_BDt_Aa+(1+r_BD\bar r_A)\bar t_Bb' .$$

The outer outgoing waves are $r_Aa+\bar t_Av$ and $t_Bu+\bar r_Bb'$. Reading off coefficients,

$$t=t_BDt_A,\qquad r=r_A+\bar t_Ar_BDt_A,$$
$$\bar t=\bar t_A(1+r_BD\bar r_A)\bar t_B,\qquad \bar r=\bar r_B+t_BD\bar r_A\bar t_B .$$

Expanded as a series where it converges, $D$ sums the round trips between the two parts.

**Layer.** A uniform layer reflects nothing and transmits $F=e^{-\lambda d}$ both ways: $b$ at the left face is $e^{-\lambda d}$ times $b$ at the right face. With $r_B=\bar r_B=0$ we have $D=1$, and composition reduces to

$$t\to Ft,\qquad \bar t\to\bar tF,\qquad \bar r\to F\bar rF,\qquad r\to r .$$

```
lead = modes(E, electrode)
prev = lead;  S = none
for layer in stack:
    cur = modes(E, layer)             # X, lambda, Gamma
    I = interface(prev, cur)          # linear solve
    S = I if S is none else compose(S, I)
    F = exp(-cur.lambda * thickness)
    S.t = F S.t;  S.tbar = S.tbar F;  S.rbar = F S.rbar F
    prev = cur
S = compose(S, interface(prev, lead))
T = |S.t[0,0]|^2                      # identical leads, channel 0 open
```

For $n_c=N+1$ channels and $J$ layers the time is $O(Jn_c^3)$ and the working memory $O(n_c^2)$. The transfer product scales in the same way. Within a layer $E$ multiplies the unit matrix in $Q$, so $X$ can be stored once and reused for every energy.

With several open channels, current conservation requires

$$\sum_{n\,\mathrm{open}}\frac{k_n}{k_0}\left(|r_{n0}|^2+|t_{n0}|^2\right)=1 .$$

For the first 2 nm of the stack treated below, at 4.0 eV with six channels of which two are open, the sum differs from 1 by $4\times10^{-16}$.

## Why it is stable

After an evanescent layer, $\bar r_A$ has been multiplied by $e^{-\lambda d}$ on both sides. Hence $\bar r_Ar_B$ is of order $e^{-2\lambda_{\min}d}$ times interface reflections, $D$ is close to the unit matrix, and its solve amplifies nothing. The product $t_BDt_A$ is rounded by about $\varepsilon\|t_B\|\|t_A\|$. This is small relative to the result when the slowest-decaying mode of $A$ feeds that of $B$, as it does in this stack.

That condition limits the claim. It covers the dominant transmission, not every tiny element of $t$. If symmetry forbids the dominant mode of one part from entering the other, the symmetry classes should be treated separately.

## Why the transfer product fails

For the whole stack write $a_r=M_{11}a_l+M_{12}b_l$ and $b_r=M_{21}a_l+M_{22}b_l$, now with matrix blocks. Setting $b_r=0$ gives $t=M_{11}-M_{12}M_{22}^{-1}M_{21}$. Setting $a_l=0$ gives $\bar t=M_{22}^{-1}$.

Both should yield the same channel-0 transmission. To see this, let $\phi=\partial_z\psi/m$, so that $\partial_z\phi=(Q/m)\psi$. Since $Q$ is symmetric, $\psi_1^T\phi_2-\phi_1^T\psi_2$ does not depend on $z$ for any two solutions. Let solution 1 arrive in channel 0 from the left and solution 2 in channel 0 from the right. In the left lead the reflected parts cancel and the expression equals $2\Gamma_0\bar t_{00}$; in the right lead it equals $2\Gamma_0t_{00}$. For identical leads, therefore, $t_{00}=\bar t_{00}$.

Now consider rounding. The largest elements of $M_{22}$ grow as $\exp\sum_jd_j\lambda_{j,\max}$, while the transmission is carried by the smallest growing exponential, $\exp\sum_jd_j\lambda_{j,\min}$. A perturbation $\delta$ changes the inverse to first order by $-M_{22}^{-1}\delta M_{22}^{-1}$, a relative change of at most $\|\delta\|\|M_{22}^{-1}\|$. With $\|\delta\|\sim\varepsilon\|M_{22}\|$ the estimate is

$$\text{relative error}\lesssim\varepsilon\,\exp\sum_jd_j(\lambda_{j,\max}-\lambda_{j,\min}).$$

For one channel the exponent vanishes, which recovers the harmless $1/M_{22}$ of the opening case. For several channels the exponent grows with thickness and with each added channel. Refining the lateral basis, which should improve the answer, then destroys it.

## Worked example

Two degenerate electrodes with mass 0.25 and Fermi energy 0.3 eV enclose four bilayers. Each bilayer is 1 nm of a high barrier (mass 0.35, height 2.8 eV, $U=0.4$ eV) followed by 1 nm of a low one (mass 0.20, height 2.0 eV, $U=-0.3$ eV). The total is 8 nm, and the lateral period is 2 nm. Channel 1 opens in the electrodes at $cG^2/0.25=1.50$ eV, so at 0.3 eV only channel 0 is open.

The one-channel value can be followed by hand. With $c=0.0381$ eV nm², the decay constants are $\sqrt{0.35\times2.5/0.0381}=4.792$ and $\sqrt{0.20\times1.7/0.0381}=2.987$ nm⁻¹. The decay factor is $e^{-2\times4\times(4.792+2.987)}=e^{-62.24}=9.3\times10^{-28}$.

Solving the interface equations for one channel gives $t=2\Gamma_l/(\Gamma_l+\Gamma_r)$. Here $|\Gamma|$ is $1.403/0.25=5.61$ in the electrode, and 13.69 and 14.94 in the barriers. The entrance and exit factors have moduli 0.759 and 1.872. The four high-to-low and three low-to-high interfaces give $0.9565^4\times1.0435^3=0.951$. The squared product is 1.82, so $T=1.7\times10^{-27}$, in agreement with the composed value $1.707\times10^{-27}$. Multiple reflections were left out of this estimate; they are weak because each round trip in a layer brings a factor $e^{-2\kappa d}$, at most 0.003 here.

The errors below are relative errors of $T$ for the 8 nm stack, measured against a 150-digit propagation of $(\psi,\partial_z\psi/m)$.

| channels | scattering | $M_{22}^{-1}$ | difference |
|---|---|---|---|
| 1 | 4e-16 | 1e-15 | 9e21 |
| 3 | 1e-15 | 6e-9 | 9e48 |
| 4 | 4e-15 | 4e-4 | 1e71 |
| 6 | 9e-15 | 1 | 6e95 |

Composition converges to $T=2.0086\times10^{-27}$. A finite-volume solution with six channels, using 100 and 200 cells per layer and extrapolating $\ln T$ to zero spacing, gives the same value to within one part in $10^6$. The largest condition number of $1-\bar r_Ar_B$ met on the way is 1.0001.

With four channels the inverse keeps about three digits here; between 0.1 and 0.9 eV this ranges from about three digits to none, depending on the energy and on how the rounding errors fall. With five or six channels it keeps none at 0.3 eV. In this example three channels already give $T$ to one part in $10^7$, and there the inverse is still good to $6\times10^{-9}$; its failure appears when channels are added to confirm that convergence. At six channels its error grows with thickness from $7\times10^{-15}$ at 2 nm to $2\times10^{-12}$ at 4 nm, 4 % at 6 nm and 100 % at 8 nm.

The exponential estimate is pessimistic. For four channels the spread of exponents is 22.2 decimal digits, which alone would allow complete loss. It is built from norms and assumes the least favourable rounding errors, so it serves as a warning of possible loss, not as a prediction of the error.

The difference formula fails even for one channel. Its computed amplitude is rounding noise of size $\varepsilon/\sqrt T$, so the computed transmission exceeds the true one by a factor of about $\varepsilon^2/T^2\approx2\times10^{22}$, the order seen in the table. In a single bilayer, where $T$ is large enough for the error to stay small, the median over 41 energies from 0.1 to 0.9 eV is $0.69\,\varepsilon/T$ in the amplitude.

## Failure modes

**Sharp resonances.** If a well lies between barriers, the round-trip factor $g$ in the well can approach 1. Then $t\propto1/(1-g)$, and an error $\delta g$ changes $t$ by the relative amount $\delta g/(1-g)$. For one channel, a 3 nm well of electrode material between unmodulated 2.5 nm high barriers has a resonance at 0.119 eV with $|1-g|=1.5\times10^{-11}$. The expected error is $\varepsilon/|1-g|=1.5\times10^{-5}$. The amplitude errors found are $3.3\times10^{-5}$ for composition and $3.0\times10^{-5}$ for $1/M_{22}$. At 0.143 eV, off resonance, composition is again accurate to $3\times10^{-15}$. The loss belongs to the problem, since rounding the energy or a thickness shifts $g$ as well. More digits cure the arithmetic but not the sensitivity to uncertain inputs.

**Mode thresholds.** At $\lambda=0$ the two exponentials coincide and the solution linear in $z$ is missing. Shift the energy slightly, or treat that layer with $\psi$ and $\partial_z\psi/m$ as variables.

**Range.** A very thick stack can underflow to $t=0$. Carry a common logarithmic factor if the value is still needed.

## What the number means for a device

The parameters lie in the rough regime of conducting In2O3 films, here with $9\times10^{19}$ electrons per cm³, separated by wide-gap oxides. The regular stripe pattern serves to couple the channels; it does not represent real lateral disorder. At fixed mean heights it raises $T$ by a factor of only 1.18, in part because the modulations of the two oxides have opposite signs and their effects partly cancel. Slow variations that lower both barriers at the same place would raise $T$ far more. The highest channel has a lateral kinetic energy of 27 eV in the high barrier, far outside effective-mass theory, and serves only to test the arithmetic: three channels already fix $T$ to one part in $10^7$.

One-channel estimates, each changing one thing, show how far $T$ may move. Barrier masses 10 % smaller raise it 22-fold, and a stack 0.2 nm thinner 4.7-fold. A bias of 0.1 V (0.125 MV/cm, well below the several MV/cm at which good oxides roughly break down), treated as a uniform lowering of the barriers by 0.05 eV, gives a factor of about 2. Averaging over the Fermi edge at 300 K gives 1.4. For the image force with a relative permittivity of 3, applying the mid-stack lowering everywhere gives 1.9. This underestimates the effect, since the lowering is smallest at mid-stack. For ideal metal electrodes its growth towards the walls makes the factor larger than ten, by an amount that depends on how the divergence at the wall is cut off. Electrodes of this low density screen only over 0.6 to 1 nm, and static Thomas-Fermi screening gives a factor of roughly 3 to 10. Two-band dispersion, with rough gaps of 6.5 and 5.7 eV, replaces $m$ by $m[1-(V-E)/E_g]$ and raises $T$ by about $10^5$.

The assumption most at risk is the absence of defects. Suppose $10^{12}$ cm⁻² mid-stack defects of area 1 nm², with levels close to the Fermi energy, cover 1 % of the plane, and let half the stack limit the current through them. That path exceeds direct tunnelling by about $3\times10^{11}$. This is a crude estimate without capture or emission rates, but it suggests that leakage through a real 8 nm stack of this kind would be set by defects wherever such levels are present. The thirteen or more correct digits of the composed $T$ are digits of the model. The numerical output below gives the remaining values.

## Computed results

```
hbar^2/(2 m0) = 0.038100 eV nm^2; double rounding unit = 2.22e-16
In2O3-like electrode: mass 0.25 m0, Fermi energy 0.3 eV
  k = 1.4030 1/nm, density = 9.33e+19 cm^-3
high barrier: mass 0.35 m0, height 2.8 eV, modulation 0.4 eV, thickness 1.0 nm
  decay constants (1/nm): 4.724 5.777 7.905 10.574 13.450 16.424
low barrier: mass 0.2 m0, height 2.0 eV, modulation -0.3 eV, thickness 1.0 nm
  decay constants (1/nm): 2.966 4.347 6.958 9.887 12.917 15.990
bilayers 4, total 8.0 nm, period 2.0 nm
lateral kinetic energy in high barrier: n=1 1.07 eV, n=5 26.9 eV
Full stack; relative errors of T against the 150-digit result
channels  T  err_scattering  err_inverse  err_difference  spread_digits
1  1.706760e-27  4.4e-16  1.4e-15  8.9e+21  0.0
2  2.008266e-27  6.7e-16  1.3e-14  1.8e+29  4.2
3  2.008615e-27  1.1e-15  6.1e-09  9.4e+48  12.5
4  2.008615e-27  3.6e-15  4.3e-04  1.1e+71  22.2
5  2.008615e-27  7.3e-15  1.0e+00  1.5e+87  32.4
6  2.008615e-27  9.1e-15  1.0e+00  6.0e+95  42.9
6 channels, growing thickness, same columns
nm  T  err_scattering  err_inverse  err_difference  spread_digits
2  3.409934e-07  2.2e-15  6.7e-15  6.6e-09  10.7
4  6.164013e-14  4.1e-15  1.9e-12  8.9e+03  21.5
6  1.112778e-20  6.4e-15  3.9e-02  3.4e+56  32.2
8  2.008615e-27  9.1e-15  1.0e+00  6.0e+95  42.9
largest condition number in the composition = 1.0001
T with / without lateral modulation = 1.177
T from finite-volume grid, extrapolated = 2.008616e-27
flux sum at 4.0 eV, two open channels, minus 1 = -4.4e-16
one channel, 2 nm: median error/(eps/T) = 0.69
resonance: barriers 2.5 nm, well 3.0 nm, E = 0.119154 eV, T = 1.0000
  |1 - round trip| = 1.48e-11, eps/that = 1.5e-05
  amplitude error: scattering 3.3e-05, inverse 3.0e-05
  scattering error at 0.1430 eV, off resonance = 2.5e-15
Neglected effects: factor on one-channel T (rough inputs)
  two-band dispersion, gaps 6.5 and 5.7 eV: 1.4e+05
  image force, permittivity 3.0, lowering 0.0416 eV: 1.88
  bias 0.1 V = 0.125 MV/cm, mean lowering 0.05 eV: 2.14
  300 K, kT = 0.0259 eV, thermal average: 1.42
  barrier masses 10 % smaller: 22.5
  stack 0.2 nm thinner: 4.74
  mid-stack defects, 1e+12 cm^-2 of 1.0 nm^2, defect path / direct path: 3.3e+11
```
